**Interface-state density from noisy barrier heights**

The program reconstructs D = (1/S − 1)/α, where S is the local slope of barrier height against work function and α = e²δ/ε_i for an interface layer of thickness δ and permittivity ε_i. The slope comes from a natural cubic smoothing spline whose smoothing parameter is set by the known noise. Assertions compare the charge balance with a direct energy minimization, and the spline with a direct minimization on a fine mesh. Others test the wave attenuation, noise propagation, affinity sensitivity, work-function scatter, and the thermal and depletion corrections. For thirty synthetic contacts with 15 meV barrier noise, the median relative rms error of D is 0.14, compared with 0.42 for a uniform density. The reconstructed peak is 6.5 instead of 7.5 × 10¹³ cm⁻² eV⁻¹, mainly because of smoothing bias. With an added work-function scatter of 100 meV, the reconstruction is no better than the uniform density.

## Verification by program

```python
"""Reconstruct interface-state density D from barrier height versus work function.

Result under test: D(barrier) = (1/S - 1)/alpha, S = d(barrier)/d(work function),
with S obtained from a natural cubic smoothing spline.
alpha = e^2 * layer thickness / layer permittivity. Energies are in eV.
Depth is measured downward from the conduction-band edge.
Density unit inside the program: 1e13 states / (cm^2 eV) = 1e17 / (m^2 eV).
The synthetic states are neutral when filled up to the depth neutral_depth.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, expit

rng = np.random.default_rng(7)
e, eps0, hbar = const.e, const.epsilon_0, const.hbar
affinity, gap, neutral_depth = 3.3, 3.26, 1.45
layer, layer_eps, semi_eps = 0.5e-9, 3.9, 9.7
doping, fermi_gap, mass_ratio, temperature = 1e22, 0.20, 0.4, 300.0
background, peak_height, peak_depth, peak_width = 1.5, 6.0, 1.50, 0.15
sigma_barrier, contacts = 0.015, 30
kt = const.k * temperature / e
alpha = e * layer / (eps0 * layer_eps) * 1e17


def density(u):
    return background + peak_height * np.exp(-0.5 * ((u - peak_depth) / peak_width)**2)


def emptied_states(u):
    scale = np.sqrt(2) * peak_width
    gauss = erf((u - peak_depth) / scale) - erf((neutral_depth - peak_depth) / scale)
    return (background * (u - neutral_depth)
            + peak_height * peak_width * np.sqrt(np.pi / 2) * gauss)


depth_grid = np.linspace(0.4, 2.6, 1101)
work_grid = affinity + depth_grid + alpha * emptied_states(depth_grid)
true_barrier = CubicSpline(work_grid, depth_grid)

# The charge balance must coincide with the minimum of the transfer energy.
for work in (4.1, 4.8, 5.5):
    def transfer_energy(v):
        number = quad(density, neutral_depth, v)[0]
        states = quad(lambda u: density(u) * (affinity + u - work), neutral_depth, v)[0]
        return states + 0.5 * alpha * number**2
    best = minimize_scalar(transfer_energy, bounds=(0.5, 2.5), method="bounded",
                           options={"xatol": 1e-8})
    assert abs(best.x - true_barrier(work)) < 1e-4


class SmoothingSpline:
    """Smoother for fixed abscissas; columns of cardinal are unit-data splines."""

    def __init__(self, x):
        self.x, self.n = x, len(x)
        self.cardinal = CubicSpline(x, np.eye(self.n), bc_type="natural")
        step = np.diff(x)
        mass = np.zeros((self.n, self.n))
        for i, h in enumerate(step):
            mass[i:i + 2, i:i + 2] += h * np.array([[2, 1], [1, 2]]) / 6
        second = self.cardinal(x, 2)
        rough = second.T @ mass @ second
        self.k, self.u = np.linalg.eigh(0.5 * (rough + rough.T))
        self.k[:2] = 0.0  # constants and straight lines have no curvature
        self.fine = np.linspace(x[0], x[-1], 801)
        self.fine_value = self.cardinal(self.fine)
        self.fine_slope = self.cardinal(self.fine, 1)

    def matrix(self, lam):
        return (self.u / (1 + lam * self.k)) @ self.u.T

    def residual(self, y, lam):
        return np.sum((lam * self.k / (1 + lam * self.k) * (self.u.T @ y))**2)

    def discrepancy(self, y, variance):
        target = self.n * variance
        if self.residual(y, 1e4) <= target:
            return 1e4
        return 10**brentq(lambda p: self.residual(y, 10**p) - target, -10, 4)

    def cross_validation(self, y):
        trial = np.logspace(-7, 2, 91)
        score = [self.residual(y, q) / np.sum(q * self.k / (1 + q * self.k))**2
                 for q in trial]
        return trial[int(np.argmin(score))]


def reconstruct(spline, smoother, y, depths):
    """Return density, its sd per unit data noise, and slopes on the fine grid."""
    fitted = smoother @ y
    slopes = spline.fine_slope @ fitted
    if slopes.min() <= 0:
        return None, None, slopes
    x = np.interp(depths, spline.fine_value @ fitted, spline.fine)
    v0, v1, v2 = (spline.cardinal(x, order) for order in (0, 1, 2))
    s, ds = v1 @ fitted, v2 @ fitted
    weight = (v1 - (ds / s)[:, None] * v0) @ smoother / (alpha * s**2)[:, None]
    return (1 / s - 1) / alpha, np.linalg.norm(weight, axis=1), slopes


def neutrality(spline, smoother, y):
    """Crossing with the charge-free line, and its sd per unit data noise."""
    fitted = smoother @ y
    mismatch = spline.fine - affinity - spline.fine_value @ fitted
    x = np.interp(0.0, mismatch, spline.fine)
    s = spline.cardinal(x, 1) @ fitted
    return x - affinity, np.linalg.norm(spline.cardinal(x) @ smoother) / (1 - s)


spacing = 1.7 / (contacts - 1)
x = np.linspace(4.0, 5.7, contacts)
x[1:-1] += 0.3 * spacing * rng.uniform(-1, 1, contacts - 2)
spline = SmoothingSpline(x)
clean = true_barrier(x)
data = clean + sigma_barrier * rng.standard_normal(contacts)
lam = spline.discrepancy(data, sigma_barrier**2)
smoother = spline.matrix(lam)
report = np.array([1.20, 1.35, 1.50, 1.65, 1.80])
found, unit_sd, slopes = reconstruct(spline, smoother, data, report)
smoothed, _, _ = reconstruct(spline, smoother, clean, report)
assert found is not None and smoothed is not None

# Straight-line limit of the residual, from an ordinary polynomial fit.
line = np.polyfit(x, data, 1)
line_residual = np.sum((data - np.polyval(line, x))**2)
assert abs(spline.residual(data, 1e8) / line_residual - 1) < 1e-5

# Direct minimization over function values on a fine mesh.
mesh = np.linspace(x[0], x[-1], 801)
h = mesh[1] - mesh[0]
sample = np.array([np.interp(x, mesh, row) for row in np.eye(len(mesh))]).T
curvature = np.diff(np.eye(len(mesh)), 2, axis=0) * np.sqrt(lam * h) / h**2
direct = np.linalg.lstsq(np.vstack([sample, curvature]),
                         np.r_[data, np.zeros(len(mesh) - 2)], rcond=None)[0]
direct_slope = np.diff(direct) / h
mid_slope = spline.cardinal(0.5 * (mesh[1:] + mesh[:-1]), 1) @ smoother @ data
spline_gap = np.max(np.abs(direct_slope - mid_slope))
assert spline_gap < 3e-3

# Attenuation of a wave in the interior of dense uniform data.
wave_x = np.linspace(0, 4, 201)
wave = SmoothingSpline(wave_x)
wave_k, wave_length = 2 * np.pi / 0.5, 0.08
wave_fit = wave.matrix(50 * wave_length**4) @ np.sin(wave_k * (wave_x - 2))
transfer = float(wave.cardinal(2.0, 1) @ wave_fit) / wave_k
transfer_formula = 1 / (1 + (wave_k * wave_length)**4)
assert abs(transfer - transfer_formula) < 5e-3

# Monte Carlo check of first-order noise propagation at fixed smoothing.
small_noise = 0.002
_, predicted, _ = reconstruct(spline, smoother, clean, report)
_, predicted_neutral = neutrality(spline, smoother, clean)
draws, neutral_draws = [], []
for _ in range(1500):
    noisy = clean + small_noise * rng.standard_normal(contacts)
    value, _, _ = reconstruct(spline, smoother, noisy, report)
    assert value is not None
    draws.append(value)
    neutral_draws.append(neutrality(spline, smoother, noisy)[0])
sd_ratio = np.std(draws, axis=0) / (small_noise * predicted)
neutral_ratio = np.std(neutral_draws) / (small_noise * predicted_neutral)
assert np.all(np.abs(sd_ratio - 1) < 0.10)
assert abs(neutral_ratio - 1) < 0.10

# Shift of the inferred neutrality level when the affinity is wrong.
shift = 1e-3
crossing = brentq(lambda w: true_barrier(w) - w + affinity + shift, 4.0, 5.7)
s_neutral = 1 / (1 + alpha * density(neutral_depth))
affinity_gain = s_neutral / (1 - s_neutral)
assert abs((true_barrier(crossing) - neutral_depth) / shift / affinity_gain - 1) < 0.02

# Work-function scatter enters the barrier variance through the local slope.
sigma_work = 0.05
scattered = true_barrier(x + sigma_work * rng.standard_normal((20000, contacts)))
scattered += sigma_barrier * rng.standard_normal(scattered.shape)
local_s = 1 / (1 + alpha * density(clean))
variance_formula = sigma_barrier**2 + local_s**2 * sigma_work**2
variance_ratio = np.mean(np.var(scattered, axis=0)) / np.mean(variance_formula)
assert abs(variance_ratio - 1) < 0.05

band = np.linspace(1.15, 1.80, 14)
truth_band = density(band)


def relative_error(value):
    return np.sqrt(np.mean((value - truth_band)**2)) / np.mean(truth_band)


def ensemble(noise_b, noise_w=0.0, rule="discrepancy", runs=250):
    errors, bad, straight = [], [], 0
    for _ in range(runs):
        y = true_barrier(x + noise_w * rng.standard_normal(contacts))
        y = y + noise_b * rng.standard_normal(contacts)
        if rule == "discrepancy":
            slope = np.polyfit(x, y, 1)[0]
            q = spline.discrepancy(y, noise_b**2 + slope**2 * noise_w**2)
        else:
            q = spline.cross_validation(y)
        straight += q >= 1e4
        value, _, s = reconstruct(spline, spline.matrix(q), y, band)
        errors.append(np.inf if value is None else relative_error(value))
        bad.append(np.mean((s <= 0) | (s > 1)))
    return np.median(errors), np.mean(bad), straight / runs


low, main, high = (ensemble(noise) for noise in (0.005, 0.015, 0.045))
gcv = ensemble(0.015, rule="gcv")
work50, work100 = ensemble(0.015, 0.05), ensemble(0.015, 0.10)
uniform_density = (1 / line[0] - 1) / alpha
uniform_error = relative_error(uniform_density)
naive_y = clean + sigma_barrier * rng.standard_normal((2000, contacts))
naive_s = np.diff(naive_y, axis=1) / np.diff(x)
naive_bad = np.mean((naive_s <= 0) | (naive_s > 1))
assert low[0] < main[0] < high[0]
assert main[0] < uniform_error
assert main[1] < 0.5 * naive_bad
assert work100[0] > main[0]

# Actual coverage of bands that contain noise at fixed smoothing, but not smoothing bias.
covered = []
for _ in range(400):
    y = clean + sigma_barrier * rng.standard_normal(contacts)
    q = spline.discrepancy(y, sigma_barrier**2)
    value, sd, _ = reconstruct(spline, spline.matrix(q), y, report)
    covered.append(np.zeros(len(report)) if value is None else
                   np.abs(value - density(report)) < 2 * sigma_barrier * sd)
coverage = np.mean(covered, axis=0)

# Neglected effects, all evaluated for the contact at the density peak.
index = int(np.argmin(np.abs(depth_grid - peak_depth)))


def apparent_density(work, barrier):
    return (1 / CubicSpline(work, barrier)(work[index], 1) - 1) / alpha


states_u = np.linspace(0, gap, 6001)
occupied = expit((states_u[None, :] - depth_grid[:, None]) / kt)
electrons = np.trapezoid(density(states_u) * occupied, states_u, axis=1) \
    if hasattr(np, "trapezoid") else np.trapz(density(states_u) * occupied, states_u, axis=1)
full_electrons = quad(density, neutral_depth, gap)[0]
warm_work = affinity + depth_grid + alpha * (full_electrons - electrons)
warm_peak = apparent_density(warm_work, depth_grid)
warm_formula = quad(lambda t: density(peak_depth + kt * t) / (4 * np.cosh(t / 2)**2),
                    -30, 30)[0]
assert abs(warm_peak - warm_formula) < 5e-3

eps_s = semi_eps * eps0
bending = depth_grid - fermi_gap - kt
depletion_number = np.sqrt(2 * eps_s * doping * bending / e) / 1e17
depleted_peak = apparent_density(work_grid + alpha * depletion_number, depth_grid)
width = np.sqrt(2 * eps_s * bending[index] / (e * doping))
depletion_density = eps_s / (e * width) / 1e17
assert abs((depleted_peak - density(peak_depth)) / depletion_density - 1) < 0.02
field = np.sqrt(2 * e * doping * bending / eps_s)
lowering = np.sqrt(e * field / (4 * np.pi * eps_s))
image_change = apparent_density(work_grid, depth_grid - lowering) - density(peak_depth)
tunnel_energy = 0.5 * hbar * np.sqrt(doping / (mass_ratio * const.m_e * eps_s))
layer_field = np.max(np.abs(x - affinity - clean)) / layer / 1e8
neutral_found, neutral_unit = neutrality(spline, smoother, data)
resolution = (lam * (x[-1] - x[0]) / contacts)**0.25
s_peak = 1 / (1 + alpha * density(peak_depth))

print("Densities D are in 1e13 cm^-2 eV^-1")
print(f"affinity {affinity:.2f} eV; gap {gap:.2f} eV; true neutral depth {neutral_depth:.2f} eV")
print(f"layer {layer*1e9:.2f} nm; relative permittivity {layer_eps:.1f}")
print(f"semiconductor permittivity {semi_eps:.1f}; doping {doping/1e6:.1e} cm^-3")
print(f"bulk Fermi gap {fermi_gap:.2f} eV; mass ratio {mass_ratio:.2f}; T {temperature:.0f} K")
print(f"background D {background:.2f}; added peak {peak_height:.2f}")
print(f"peak depth {peak_depth:.2f} eV; Gaussian width {peak_width:.2f} eV")
print(f"contacts {contacts}; work functions {x[0]:.2f} to {x[-1]:.2f} eV")
print(f"true barriers {clean[0]:.3f} to {clean[-1]:.3f} eV; noise {sigma_barrier*1e3:.1f} meV")
print(f"alpha {alpha:.5f} per density unit; true slope at peak {s_peak:.4f}")
print(f"mean work-function spacing {spacing*1e3:.1f} meV")
print(f"adjacent-difference slope noise at mean spacing {np.sqrt(2)*sigma_barrier/spacing:.3f}")
print(f"lambda {lam:.4e} eV^3; smoothing length {resolution:.4f} eV in work function")
print(f"slope times smoothing length at peak {s_peak*resolution*1e3:.1f} meV")
print(f"line-fit slope {line[0]:.4f}; uniform D {uniform_density:.3f}")
print(f"line rms residual {np.sqrt(line_residual/contacts)*1e3:.2f} meV")
print(f"fitted slope range {slopes.min():.4f} to {slopes.max():.4f}")
print("depth eV | true D | smoothed clean D | found D | noise sd | 2sd coverage")
for row in zip(report, density(report), smoothed, found, sigma_barrier * unit_sd, coverage):
    print("{:.2f} | {:.3f} | {:.3f} | {:.3f} | {:.3f} | {:.3f}".format(*row))
print(f"neutral depth found {neutral_found:.4f} eV; noise sd {sigma_barrier*neutral_unit*1e3:.1f} meV")
print(f"neutral shift for +0.1 eV affinity {100*affinity_gain:.1f} meV (first order)")
print("Ensembles: median relative rms D error | bad-slope fraction | straight-line fraction")
for label, result in (("5 meV", low), ("15 meV", main), ("45 meV", high),
                      ("15 meV, GCV", gcv), ("15 meV + 50 meV work scatter", work50),
                      ("15 meV + 100 meV work scatter", work100)):
    print(f"{label}: {result[0]:.3f} | {result[1]:.4f} | {result[2]:.3f}")
print(f"uniform-D relative rms error {uniform_error:.3f}")
print(f"adjacent-difference bad-slope fraction {naive_bad:.3f}")
print(f"spline versus direct minimization, largest slope gap {spline_gap:.2e}")
print(f"wave transfer: computed {transfer:.5f}; formula {transfer_formula:.5f}")
print(f"noise sd, Monte Carlo/formula {sd_ratio.min():.3f} to {sd_ratio.max():.3f}")
print(f"neutral sd, Monte Carlo/formula {neutral_ratio:.3f}")
print(f"work-scatter variance, Monte Carlo/formula {variance_ratio:.4f}")
print(f"peak D at 0 K {density(peak_depth):.3f}; apparent at 300 K {warm_peak:.3f}")
print(f"kT {kt*1e3:.2f} meV; depletion width {width*1e9:.1f} nm")
print(f"depletion contribution to apparent D {depletion_density:.4f}")
print(f"image lowering without layer {lowering[index]*1e3:.1f} meV; apparent D change at same contact {image_change:.4f}")
print(f"tunnelling energy E00 {tunnel_energy*1e3:.3f} meV; E00/kT {tunnel_energy/kt:.4f}")
print(f"largest interface-layer field {layer_field:.2f} MV/cm")
print("verified")
```

It prints:

```
Densities D are in 1e13 cm^-2 eV^-1
affinity 3.30 eV; gap 3.26 eV; true neutral depth 1.45 eV
layer 0.50 nm; relative permittivity 3.9
semiconductor permittivity 9.7; doping 1.0e+16 cm^-3
bulk Fermi gap 0.20 eV; mass ratio 0.40; T 300 K
background D 1.50; added peak 6.00
peak depth 1.50 eV; Gaussian width 0.15 eV
contacts 30; work functions 4.00 to 5.70 eV
true barriers 1.037 to 1.911 eV; noise 15.0 meV
alpha 0.23199 per density unit; true slope at peak 0.3650
mean work-function spacing 58.6 meV
adjacent-difference slope noise at mean spacing 0.362
lambda 2.9251e-02 eV^3; smoothing length 0.2018 eV in work function
slope times smoothing length at peak 73.6 meV
line-fit slope 0.4708; uniform D 4.845
line rms residual 25.12 meV
fitted slope range 0.3980 to 0.6061
depth eV | true D | smoothed clean D | found D | noise sd | 2sd coverage
1.20 | 2.312 | 3.201 | 3.075 | 0.228 | 0.438
1.35 | 5.139 | 4.857 | 4.710 | 0.243 | 0.825
1.50 | 7.500 | 6.751 | 6.521 | 0.327 | 0.693
1.65 | 5.139 | 4.966 | 4.942 | 0.264 | 0.875
1.80 | 2.312 | 3.494 | 3.436 | 0.279 | 0.375
neutral depth found 1.4439 eV; noise sd 7.2 meV
neutral shift for +0.1 eV affinity 60.1 meV (first order)
Ensembles: median relative rms D error | bad-slope fraction | straight-line fraction
5 meV: 0.058 | 0.0000 | 0.000
15 meV: 0.143 | 0.0000 | 0.000
45 meV: 0.395 | 0.0040 | 0.304
15 meV, GCV: 0.138 | 0.0091 | 0.000
15 meV + 50 meV work scatter: 0.276 | 0.0070 | 0.032
15 meV + 100 meV work scatter: 0.415 | 0.0378 | 0.136
uniform-D relative rms error 0.415
adjacent-difference bad-slope fraction 0.211
spline versus direct minimization, largest slope gap 3.87e-07
wave transfer: computed 0.49469; formula 0.49470
noise sd, Monte Carlo/formula 0.983 to 1.003
neutral sd, Monte Carlo/formula 0.993
work-scatter variance, Monte Carlo/formula 1.0016
peak D at 0 K 7.500; apparent at 300 K 7.233
kT 25.85 meV; depletion width 369.6 nm
depletion contribution to apparent D 0.0145
image lowering without layer 32.0 meV; apparent D change at same contact 0.0746
tunnelling energy E00 0.943 meV; E00/kT 0.0365
largest interface-layer field 9.78 MV/cm
verified
```
